# Exact density, wrong Kohn-Sham conductance: the Coulomb-blockaded Anderson dot

## The argument under review

The argument concerns a quantum dot between two leads. It runs as follows.

> The exact density functional gives the exact dot occupation. For a single-level dot the occupation fixes the conductance. The Kohn-Sham (KS) dot has the same occupation, so its Landauer conductance is exact. Any disagreement in Coulomb blockade must therefore come from an approximate functional.

The first sentence is right. The second and third hold at zero temperature and zero bias, for a reason that has to be seen before its limits can be. The conclusion does not follow, and a case where the exact functional can be written down settles the matter.

The model is the Anderson dot: one spin-degenerate level \(\varepsilon\), repulsion \(U>0\) when doubly occupied, no magnetic field. Each lead has a wide flat band and contributes \(\Gamma/2\) to the full level width \(\Gamma\). Energies are measured from the equilibrium Fermi energy. The functional variable is the dot occupation \(n\), and \(e>0\); current is particle flow from left to right times \(e\).

## Where the argument is right

Let \(g\) be the dot Green function for one spin. On the imaginary frequency axis,

\[
g^{-1}(iy)=iy-\varepsilon-\Sigma(iy)+\tfrac{i\Gamma}{2}\,\mathrm{sgn}\,y .
\]

Assume a Fermi-liquid ground state, so that \(\Sigma\) is continuous at \(y=0\) and real there. Away from \(y=0\), differentiating \(\ln g^{-1}\) gives

\[
g=\frac{\partial\ln g^{-1}}{\partial(iy)}+g\,\frac{\partial\Sigma}{\partial(iy)} .
\]

The last term integrates to zero. The self-energy is the derivative of a sum \(\Phi[g]\) of closed diagrams, and shifting every internal frequency by the same amount leaves \(\Phi\) unchanged. Hence \(\int\Sigma\,\partial_y g\,dy=0\), and integration by parts gives \(\int g\,\partial_y\Sigma\,dy=0\).

The occupation per spin is \(\int g(iy)e^{iy0^+}dy/2\pi\). The convergence factor contributes \(1/2\) from the \(1/(iy)\) tail; the rest is the phase change of \(g^{-1}\). Write \(\tilde\varepsilon=\varepsilon+\Sigma(0)\) and let \(\theta\) be the phase of \(-\tilde\varepsilon+i\Gamma/2\). The phase runs from \(-\pi/2\) to \(-\theta\) for negative \(y\), and from \(\theta\) to \(\pi/2\) for positive \(y\). Thus

\[
\frac n2=\frac12+\frac{\pi-2\theta}{2\pi}=1-\frac{\theta}{\pi}.
\]

At the Fermi energy scattering is elastic, so the Landauer formula applies:

\[
G=\frac{2e^2}{h}\,\frac{(\Gamma/2)^2}{\tilde\varepsilon^2+(\Gamma/2)^2}
=\frac{2e^2}{h}\sin^2\theta=\frac{2e^2}{h}\sin^2\frac{\pi n}{2}.
\]

This is the Friedel sum rule. The KS dot is the case \(\Sigma=0\) with a shifted level, so it obeys the same relation. Equal \(n\) then means equal \(G\).

A numerical test used a self-consistent second-order self-energy, which is derived from a \(\Phi\) but is not the exact solution. With \(\Gamma=1\), \(U=1.5\), \(\varepsilon=-0.2\), it gave \(n=0.7007\) and transmission 0.7948. A KS level with that occupation also transmits 0.7948.

The proof used elastic scattering at one energy. Temperature removes that support: electrons in a thermal window contribute, and the occupation no longer has to fix their transmission.

## The true dot in blockade

Take \(\Gamma\ll kT\ll U\), with \(T\) far above the Kondo temperature, and keep the leading order in \(\Gamma\). Electrons then hop one at a time at golden-rule rates. An electron of one spin enters at energy \(\varepsilon\) if the other spin is absent, and at \(\varepsilon+U\) if it is present. For lead \(\alpha\), with Fermi function \(f_\alpha\), define

\[
F_\alpha=(1-n_{\bar\sigma})f_\alpha(\varepsilon)+n_{\bar\sigma}f_\alpha(\varepsilon+U).
\]

Entry minus exit is \(F_\alpha(1-n_\sigma)-(1-F_\alpha)n_\sigma=F_\alpha-n_\sigma\). The product terms cancel, so the mean occupation obeys a closed equation. Let a bar denote the average over leads, with \(f_1=f(\varepsilon)\) and \(f_2=f(\varepsilon+U)\). Summing over leads and spins, with \(\langle n_\sigma\rangle=n/2\),

\[
\frac{dn}{dt}=\frac{\Gamma}{\hbar}\left[2\bar f_1-(1+\bar f_1-\bar f_2)n\right],
\qquad
n=\frac{2\bar f_1}{1+\bar f_1-\bar f_2}
\]

in the steady state. The charge relaxes at the rate \(\Gamma(1+\bar f_1-\bar f_2)/\hbar\), which depends on the interaction.

In the steady state the current equals half the difference of the inflows from left and right. The \(n_\sigma\) terms cancel, leaving

\[
I=\frac{e\Gamma}{2\hbar}\left[\left(1-\frac n2\right)\Delta f(\varepsilon)+\frac n2\,\Delta f(\varepsilon+U)\right],
\quad \Delta f=f_L-f_R .
\]

Apply chemical potentials \(\pm eV/2\). To first order \(\Delta f=-f'\,eV\), while the lead average, and hence \(n\), does not change. Therefore

\[
G=\frac{e^2\Gamma}{2\hbar}\left[\left(1-\frac n2\right)(-f'_1)+\frac n2(-f'_2)\right].
\]

Inside the valley \(-U<\varepsilon<0\), where both energies lie several \(kT\) from the Fermi energy, \(G\) is thermally activated.

## The exact functional, and what its KS dot does

Let \(\beta=1/kT\), \(x=e^{-\beta\varepsilon}\) and \(u=e^{-\beta U}\). The empty, two single and double states have weights \(1\), \(2x\) and \(ux^2\), so

\[
n=\frac{2x+2ux^2}{1+2x+ux^2}
\;\Rightarrow\;
u(2-n)x^2+2(1-n)x-n=0 .
\]

With \(S=\sqrt{(1-n)^2+un(2-n)}\), the positive root is

\[
x=\frac{S-(1-n)}{u(2-n)}=\frac{n}{1-n+S},
\]

where the second form follows on multiplying above and below by \(S+1-n\). The KS level satisfies \(n=2f(\varepsilon_s)\), or \(e^{-\beta\varepsilon_s}=n/(2-n)\). The exact Hartree-exchange-correlation potential is thus

\[
v_{\rm Hxc}(n)=\varepsilon_s-\varepsilon=kT\ln\frac{2-n}{1-n+S}.
\]

At \(n=1\), \(S=\sqrt u\) and \(v_{\rm Hxc}=U/2\). As \(T\to0\), after \(\Gamma\to0\), it tends to zero for \(n<1\) and to \(U\) for \(n>1\): a step of height \(U\).

It might be objected that a thermal functional has been substituted for the ground-state one. Use the zero-temperature step instead, with thermal KS occupation, for \(-U<\varepsilon<0\). If \(\varepsilon_s>0\), then \(n<1\), \(v_{\rm Hxc}=0\) and \(\varepsilon_s=\varepsilon<0\), a contradiction. If \(\varepsilon_s<0\), then \(n>1\), \(v_{\rm Hxc}=U\) and \(\varepsilon_s=\varepsilon+U>0\), again a contradiction. So \(\varepsilon_s=0\) across the whole valley. The ground-state functional pins the KS level at the Fermi energy.

The KS conductance is the previous formula with \(U=0\) and level \(\varepsilon_s\). Since \(-f'=\beta f(1-f)\),

\[
G_s=\frac{e^2\Gamma}{2\hbar}\,\beta\,\frac n2\left(1-\frac n2\right).
\]

This is largest at \(n=1\), where the true dot is blocked. There \(\varepsilon=-U/2\), both derivatives equal \((\beta/4)\,\mathrm{sech}^2(\beta U/4)\), and

\[
\frac{G}{G_s}=\mathrm{sech}^2\frac{U}{4kT}\qquad(n=1).
\]

The density is exact and the conductance is exponentially wrong. A half-filled level at the Fermi energy has the same mean charge as a dot holding one electron between two distant addition energies, but it is a far better conductor.

The sign of the error is general within this limit. In equilibrium \(n/2=(1-n/2)f_1+(n/2)f_2\), so the KS occupation per spin is a weighted average of \(f_1\) and \(f_2\). The function \(f(1-f)\) is concave, so its value at the average is at least the average of its values. Hence \(G\le G_s\).

## Static and dynamical parts of the error

Differentiate \(n(1+f_1-f_2)=2f_1\) with respect to \(\varepsilon\), and define \(\chi=-dn/d\varepsilon\):

\[
\frac{\chi}{2}(1+f_1-f_2)=\left(1-\frac n2\right)(-f'_1)+\frac n2(-f'_2).
\]

The right side is the bracket in \(G\). Thus

\[
G=\frac{e^2\Gamma}{4\hbar}(1+f_1-f_2)\chi,\qquad
G_s=\frac{e^2\Gamma}{4\hbar}\chi_s,
\]

with \(\chi_s=-dn/d\varepsilon_s=\beta n(1-n/2)\). Conductance is a compressibility times a charge relaxation rate.

Because \(\varepsilon_s=\varepsilon+v_{\rm Hxc}(n)\), we have \(d\varepsilon_s/d\varepsilon=1-v'_{\rm Hxc}\chi\). Then \(\chi=\chi_s(1-v'_{\rm Hxc}\chi)\), which gives \(\chi=\chi_s/(1+\chi_s v'_{\rm Hxc})\) and

\[
\frac{G}{G_s}=\frac{1+f_1-f_2}{1+\chi_s\,v'_{\rm Hxc}(n)} .
\]

The denominator is known to equilibrium theory: it corrects the response of the charge to a gate. The numerator, between 1 and 2, is the altered relaxation rate. In this model, at given \(\Gamma\), the values of \(n\), \(U\) and \(T\) do determine \(G\), but through this relation and not through the KS Landauer formula.

Letting the static potential follow the density in time does not help. At first order in a symmetric bias \(n\) is unchanged, so \(v_{\rm Hxc}(n)\) is unchanged and the current remains \(G_sV\).

## The missing bias

What can repair the KS current is a second potential. Let the KS dot reproduce both \(n\) and \(I\), using a level \(\varepsilon_s\) and a bias \(V_s=V+V_{\rm xc}\). Its lead occupations \(f^s_\alpha\) at \(\varepsilon_s\) must satisfy

\[
n=f^s_L+f^s_R,\qquad I=\frac{e\Gamma}{2\hbar}(f^s_L-f^s_R).
\]

Comparison with the true steady state gives the unique solution

\[
f^s_\alpha=\left(1-\frac n2\right)f_\alpha(\varepsilon)+\frac n2 f_\alpha(\varepsilon+U).
\]

It lies between 0 and 1, so the KS dot exists. With \(\lambda_\alpha=\ln[f^s_\alpha/(1-f^s_\alpha)]\), inverting the Fermi functions yields

\[
eV_s=kT(\lambda_L-\lambda_R),\qquad
\varepsilon_s=-\tfrac12kT(\lambda_L+\lambda_R).
\]

Reversing \(V\) exchanges the leads, so \(\varepsilon_s\) is even in \(V\) and has no linear change. Hence \(I=GV=G_s(V+V_{\rm xc})\), and

\[
\frac{V_{\rm xc}}{V}=\frac{G}{G_s}-1,\qquad
\left.\frac{V_{\rm xc}}{V}\right|_{n=1}=-\tanh^2\frac{U}{4kT}.
\]

The exchange-correlation bias opposes the applied one, and deep in the valley nearly cancels it. It vanishes at \(I=0\), so leaving it out does no harm to the equilibrium density.

A second limit is useful near the first conductance peak. For \(f_2\to0\), \(n=2f_1/(1+f_1)\). The bracket in \(G\) becomes \(\beta f_1(1-f_1)/(1+f_1)\), while that in \(G_s\) is \(\beta f_1/(1+f_1)^2\). Their ratio is \(1-f_1^2\), so \(V_{\rm xc}/V=-f_1^2\). The KS result becomes right as the dot empties. At \(\varepsilon=0\), where \(f_1=1/2\), \(G_s\) is already 4/3 of \(G\).

## Numbers for a gate-defined dot

Take \(U=1.5\) meV, \(\Gamma=1\) µeV and \(T=1.5\) K, rough values for a weakly coupled few-electron GaAs dot. Then \(kT=0.1293\) meV and \(U/kT=11.6\). Since \(e^2/\hbar=2\pi e^2/h\), the mid-valley KS value is

\[
G_s=\frac{2e^2}{h}\,\frac{\pi\Gamma}{8kT}
=77.48\ \mu{\rm S}\times0.3927\times0.00774\approx235\ {\rm nS}.
\]

The factor \(\mathrm{sech}^2(2.90)=0.0120\) reduces this to a true value of 2.83 nS. The KS conductance is 83 times too large.

| \(\varepsilon+U/2\) (meV) | \(n\) | \(G\) (nS) | \(G_s\) (nS) | \(V_{\rm xc}/V\) |
|---|---|---|---|---|
| 0 | 1.000 | 2.83 | 235 | −0.988 |
| 0.30 | 0.985 | 14.0 | 235 | −0.941 |
| 0.60 | 0.865 | 97.1 | 231 | −0.580 |
| 0.75 | 0.667 | 157 | 209 | −0.250 |
| 0.90 | 0.385 | 138 | 146 | −0.057 |

The KS column is a plateau where the true dot has a valley. The row at 0.75 meV is \(\varepsilon=0\), and shows the predicted \(-1/4\).

At mid-valley \(v'_{\rm Hxc}=42.7\) meV and \(\chi_s=3.87\) meV\(^{-1}\). The static factor is \(1/(1+165)=0.00602\); the relaxation factor is 1.994; their product is 0.0120. The suppression therefore comes entirely from the slope of the equilibrium potential, which the KS Landauer formula does not use; the relaxation factor acts against it. Using the static factor alone would leave \(G\) too small by a factor of two.

At finite bias in mid-valley, symmetry keeps \(n=1\) and \(\varepsilon_s=0\), and the two conditions reduce to

\[
\tanh\frac{eV_s}{4kT}=\frac{\sinh(eV/2kT)}{\cosh(eV/2kT)+\cosh(U/2kT)} .
\]

At \(V=1\) mV the interacting single-level current is 15.4 pA, and the KS dot needs only \(V_s=0.066\) mV to carry it. With \(V_{\rm xc}\) omitted, the KS current would be \((e\Gamma/2\hbar)\tanh(eV/4kT)=121.7\ {\rm pA}\times0.959\approx117\) pA.

At large bias both sides approach 1. Matching their leading exponentials gives \(e^{-eV_s/2kT}=e^{-eV/2kT}\cosh(U/2kT)\), so

\[
eV_{\rm xc}\to-2kT\ln\cosh\frac{U}{2kT}\approx-(U-2kT\ln2)=-1.32\ {\rm meV}.
\]

The computed value at 2 mV is −1.30 mV. The xc bias saturates; it does not disappear when the blockade is lifted. The currents nevertheless converge, because both dots approach the same plateau.

## How far a real dot departs from this

One omission, whose share of the conductance grows on cooling, is cotunnelling, in which an electron crosses through a virtual state. At mid-valley each virtual state costs \(U/2\). Let \(t\) be the tunnelling amplitude to each lead and \(\nu\) the lead density of states per spin. With the dot spin up, the two spin-conserving amplitudes have magnitude \(2t^2/U\). The spin-flip process has two orderings; their hopping operators act on different spins and commute, so the amplitudes add to \(4t^2/U\). The squares sum to \(24t^4/U^2\). With \(\Gamma/2=2\pi\nu t^2\), the golden rule gives

\[
G_{\rm cot}=\frac{2\pi e^2}{\hbar}\nu^2\frac{24t^4}{U^2}
=\frac{2e^2}{h}\,3\left(\frac{\Gamma}{U}\right)^2\approx0.103\ {\rm nS}.
\]

This neglects thermal changes of the energy denominators, which would raise it by roughly 30% at 1.5 K. Without them it is 3.7% of the sequential value at 1.5 K and equals it near 0.90 K. Below that the \(\mathrm{sech}^2\) law underestimates the true valley conductance, and it must not be extrapolated to millikelvin temperatures.

An excited orbital 1 meV higher, a rough typical spacing, raises the true mid-valley conductance by 6.4% at fixed gate setting, within a constant-interaction model with equal couplings. The finite width lowers the KS value by 0.2%. Together with cotunnelling these lower the zero-bias discrepancy from 83 to about 75, which leaves its order unchanged. Finite bias is less forgiving. At mid-valley the transition from the empty dot into the excited orbital lies at \(\varepsilon+1\) meV \(=0.25\) meV, inside the bias window once \(V\) exceeds 0.5 mV. It adds to the current and removes the symmetry that held \(n=1\). The finite-bias currents, the saturation value of \(V_{\rm xc}\) and the common plateau above therefore belong to the single-level model, not to a dot with this level spacing.

Real couplings are seldom equal. Weighting the inflows so that the \(n_\sigma\) terms again cancel replaces \(\Gamma/4\) by \(\Gamma_L\Gamma_R/\Gamma\), with \(\Gamma=\Gamma_L+\Gamma_R\), in both linear conductances. A ten-to-one asymmetry reduces each to \(40/121\), about a third, and leaves \(G/G_s\) unchanged.

In the valley, the zero-temperature agreement returns only well below the Kondo temperature. The standard mid-valley estimate, quoted here and not derived, is \(kT_K\sim\frac12\sqrt{\Gamma U}\,e^{-\pi U/4\Gamma}\). For this dot it is of order \(10^{-512}\) K, which means unreachable. The small \(\Gamma\) is responsible: with \(\Gamma=0.3\) meV the same estimate is about 0.08 K, and the sum rule becomes relevant to experiment.

## What the argument may claim

The claim should be restricted to the zero-bias, zero-temperature conductance of this single-level model. In blockade, a disagreement between KS and true conductance is not evidence of a poor equilibrium functional, since the exact one produces it. Nor would agreement be evidence of a good one: a functional without the step at \(n=1\) can move the KS level off the Fermi energy and lower \(G_s\) while making the density worse. The density and the current have to be judged separately, the second with a current-dependent exchange-correlation bias or a direct many-body calculation. The full numerical output follows.

## Computed values

```
INPUTS (rough typical GaAs dot)
U = 1.50 meV, width = 1.00 ueV, T = 1.50 K
orbital spacing = 1.00 meV, kT = 0.12926 meV
U/kT = 11.605, width/kT = 0.00774
2e^2/h = 77.481 uS
ZERO TEMPERATURE, conserving test (width 1, U 1.5, level -0.2)
occupation = 0.7007, Re self-energy(0) = -0.0714
transmission: interacting 0.7948, KS 0.7948
VALLEY: offset is level + U/2
offset/meV  n        vHxc/meV  G/nS      G_KS/nS   Vxc/V
  0.00     1.00000   0.7500     2.827   235.391  -0.98799
  0.30     0.98500   0.4539    13.974   235.338  -0.94062
  0.60     0.86456   0.1852    97.118   231.074  -0.57971
  0.75     0.66667   0.0896   156.930   209.237  -0.24999
  0.90     0.38526   0.0352   138.099   146.434  -0.05692
MIDDLE OF VALLEY
true G = 2.827 nS, KS G = 235.391 nS
KS/true = 83.26, true/KS = 0.01201
dvHxc/dn = 42.662 meV, chi_s = 3.8682 1/meV
static factor = 0.006023
relaxation factor = 1.99398
vHxc(1.1)-vHxc(0.9) at T = 1.0593 meV
same at kT = 0.005 meV: 1.4830 meV
FINITE BIAS, middle of valley
V/mV    I/pA       V_KS/mV   Vxc/mV
 0.01    0.02828    0.00012   -0.00988
 0.50    2.43807    0.01036   -0.48964
 1.00   15.36375    0.06562   -0.93438
 1.50   60.85226    0.28401   -1.21599
 2.00  106.33514    0.69723   -1.30277
NEGLECTED EFFECTS, middle of valley
cotunnelling spin sum x U^2 = 24.000
cotunnelling G = 0.1033 nS
cotunnelling / sequential = 3.65 %
cotunnelling equals sequential at T = 0.904 K
excited orbital changes true G by 6.37 %
finite width changes KS G by -0.210 %
log10(Kondo temperature / K) = -512.3
```
